# Electron spin decay in a frozen nuclear field of a GaAs dot: test program

```python
# Result under test: an electron spin, prepared along z, precesses in a frozen
# random nuclear field whose three frequency components are independent
# Gaussians of standard deviation sigma. The ensemble average is
#   S(t)/S0 = 1/3 + (2/3) (1 - sigma^2 t^2) exp(-sigma^2 t^2 / 2).
# For a GaAs dot (hbar sigma)^2 = sum_species A^2 I(I+1)/(3 N), where A is the
# hyperfine constant, I the nuclear spin, N = 1/(v0 integral |psi|^4) the
# effective number of primitive cells, v0 the cell volume, psi the envelope.
# The dephasing time is T2* = sqrt(2)/sigma. Energies in eV, lengths in nm.
import numpy as np
from scipy import constants as const
from scipy.integrate import dblquad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq, minimize_scalar
from scipy.special import gammaln

hbar = const.hbar / const.e                      # eV s
bohr_magneton = const.physical_constants["Bohr magneton in eV/T"][0]
nuclear_magneton = const.physical_constants["nuclear magneton"][0]


def frozen_curve(s):
    """Derived average polarisation as a function of s = sigma t."""
    return 1 / 3 + 2 / 3 * (1 - s**2) * np.exp(-s**2 / 2)


# ---- Schroedinger evolution in each field, then the Gaussian average ----
nodes, node_weights = np.polynomial.hermite_e.hermegauss(32)
node_weights = node_weights / node_weights.sum()
fx, fy, fz = [g.ravel() for g in np.meshgrid(nodes, nodes, nodes, indexing="ij")]
field_weights = np.einsum("i,j,k->ijk", node_weights, node_weights,
                          node_weights).ravel()


def spin_eigensystem(external):
    ham = np.empty((fx.size, 2, 2), complex)
    ham[:, 0, 0] = (fz + external) / 2
    ham[:, 1, 1] = -(fz + external) / 2
    ham[:, 0, 1] = (fx - 1j * fy) / 2
    ham[:, 1, 0] = (fx + 1j * fy) / 2
    return np.linalg.eigh(ham)


def evolve(system, start, s):
    energies, vectors = system
    amplitudes = np.einsum("mji,j->mi", vectors.conj(), start)
    return np.einsum("mji,mi->mj", vectors, np.exp(-1j * energies * s) * amplitudes)


zero_field = spin_eigensystem(0.0)


def averaged_polarisation(s):
    state = evolve(zero_field, np.array([1.0, 0.0]), s)
    return field_weights @ (abs(state[:, 0])**2 - abs(state[:, 1])**2)


test_times = np.array([0.3, 1.0, np.sqrt(3), 2.5, 3.5, 5.0])
curve_error = max(abs(averaged_polarisation(s) - frozen_curve(s)) for s in test_times)
assert curve_error < 1e-6
assert abs(averaged_polarisation(5.0) - 1 / 3) < 1e-3
dip = minimize_scalar(averaged_polarisation, bounds=(1, 3), method="bounded")
assert abs(dip.x - np.sqrt(3)) < 1e-3
assert abs(dip.fun - (1 / 3 - 4 / 3 * np.exp(-1.5))) < 1e-6

# Strong external field: transverse envelope at t = T2* should be near 1/e.
# Residual transverse fields give relative corrections of order (1/30)^2.
strong_state = evolve(spin_eigensystem(30.0), np.array([1.0, 1.0]) / np.sqrt(2),
                      np.sqrt(2))
strong_envelope = 2 * abs(np.sum(field_weights * strong_state[:, 0].conj()
                                 * strong_state[:, 1]))
assert abs(strong_envelope - np.exp(-1)) < 5e-3


# ---- Fully quantum nuclei: no frozen-field assumption ----
def quantum_correlation(couplings, times):
    """Normalised trace correlation of S_z with spin-1/2 nuclei (hbar = 1)."""
    count = len(couplings)
    dim = 2**(count + 1)
    index = np.arange(dim)
    ham = np.zeros((dim, dim))
    for j, a in enumerate(couplings, start=1):
        differ = (index ^ (index >> j)) & 1
        swapped = index ^ (differ * (1 + 2**j))
        ham[index, swapped] += a / 2             # S.I = (swap - 1/2)/2
        ham[index, index] -= a / 4
    energies, vectors = np.linalg.eigh(ham)
    sz = 0.5 - (index & 1)
    weight = (vectors.T @ (sz[:, None] * vectors))**2
    phases = np.exp(-1j * np.outer(times, energies))
    return np.real(np.sum((phases.conj() @ weight) * phases, axis=1)) / (dim / 4)


def equal_coupling_correlation(count, a, times):
    """Derived exact result for an even number of equally coupled spins 1/2."""
    J = np.arange(count // 2 + 1)
    m = 2 * J + 1
    k = count // 2 - J
    log_prob = (2 * np.log(m) - np.log(count + 1) + gammaln(count + 2)
                - gammaln(k + 1) - gammaln(count + 2 - k) - count * np.log(2))
    prob = np.exp(log_prob)
    values = (1 / 3 + 2 / (3 * m**2)
              + 2 / 3 * (1 - 1 / m**2) * np.cos(np.outer(times, a * m / 2)))
    return values @ prob


short_times = np.linspace(0, 4, 41)
box_error = np.max(abs(quantum_correlation(np.full(6, 0.7), short_times)
                       - equal_coupling_correlation(6, 0.7, short_times)))
assert box_error < 1e-9

unequal_deviation = {}
for count in (5, 9):
    couplings = np.linspace(0.6, 1.4, count)
    couplings *= 2 / np.sqrt(np.sum(couplings**2))     # makes sigma = 1
    unequal_deviation[count] = np.max(abs(
        quantum_correlation(couplings, short_times) - frozen_curve(short_times)))
assert unequal_deviation[9] < 0.15                # few-nuclei error is about 1/n
assert unequal_deviation[9] < unequal_deviation[5]

long_times = np.linspace(0, 6, 121)
box_deviation = {n: np.max(abs(
    equal_coupling_correlation(n, 2 / np.sqrt(n), long_times)
    - frozen_curve(long_times))) for n in (400, 1600)}
deviation_ratio = box_deviation[400] / box_deviation[1600]
assert 3.8 < deviation_ratio < 4.2


# ---- Plateau in a weak external field along z, b = Zeeman frequency / sigma ----
# A transverse field lowers the plateau instead of raising it.
def plateau(b):
    def integrand(r, c):
        return c**2 * r**2 * np.exp(-(r**2 - 2 * r * b * c + b**2) / 2) \
            / np.sqrt(2 * np.pi)
    return dblquad(integrand, -1, 1, 0, 12)[0]


assert abs(plateau(0.1) - (1 / 3 + 2 * 0.1**2 / 15)) < 1e-5

# ---- GaAs dot: rough typical inputs ----
lattice_constant = 0.565                         # nm
cell_volume = lattice_constant**3 / 4            # nm^3, one Ga and one As
hyperfine = {"Ga": 43e-6, "As": 46e-6}            # eV
nuclear_spin = 1.5
g_factor = 0.44
mass_ratio = 0.067
lateral_length, well_width = 20.0, 10.0          # nm
temperature = 0.1                                # K
spin_factor = nuclear_spin * (nuclear_spin + 1) / 3


def site_sum(length, width, power, shift):
    """Sum of (v0 |psi|^2)^power over one fcc sublattice of the crystal."""
    step = lattice_constant / 2
    n = np.arange(-int(5 * length / step), int(5 * length / step) + 1)
    lateral = np.exp(-power * ((n * step + shift) / length)**2)
    even, odd = lateral[n % 2 == 0].sum(), lateral[n % 2 == 1].sum()
    k = np.arange(-int(width / step), int(width / step) + 1)
    z = k * step + shift
    vertical = np.where(abs(z) < width / 2,
                        np.cos(np.pi * z / width)**(2 * power), 0.0)
    total = (vertical[k % 2 == 0].sum() * (even**2 + odd**2)
             + vertical[k % 2 == 1].sum() * 2 * even * odd)
    return total * (2 * cell_volume / (width * np.pi * length**2))**power


sublattice_shift = {"Ga": 0.0, "As": lattice_constant / 4}


def lattice_width(length, width):
    """hbar sigma summed over individual nuclei."""
    return np.sqrt(sum(hyperfine[s]**2 * spin_factor
                       * site_sum(length, width, 2, sublattice_shift[s])
                       for s in hyperfine))


def cell_number(length, width):
    return 4 * np.pi * length**2 * width / (3 * cell_volume)


def derived_width(length, width):
    return np.sqrt(spin_factor * sum(A**2 for A in hyperfine.values())
                   / cell_number(length, width))


for species in hyperfine:
    assert abs(site_sum(lateral_length, well_width, 1,
                        sublattice_shift[species]) - 1) < 1e-3
dots = [(10.0, 5.0), (20.0, 10.0), (40.0, 15.0)]
for dot in dots:
    assert abs(lattice_width(*dot) / derived_width(*dot) - 1) < 1e-3

N = cell_number(lateral_length, well_width)
energy_width = derived_width(lateral_length, well_width)
sigma = energy_width / hbar
T2_star = np.sqrt(2) / sigma
dip_time = np.sqrt(3) / sigma
recovery_s = brentq(lambda s: frozen_curve(s) - (1 / 3 - 0.01), np.sqrt(3), 6)
nuclear_field = energy_width / (g_factor * bohr_magneton)

levels = np.array([-1.5, -0.5, 0.5, 1.5])
fourth_cumulant = np.mean(levels**4) - 3 * np.mean(levels**2)**2
excess_kurtosis = fourth_cumulant * sum(
    hyperfine[s]**4 * site_sum(lateral_length, well_width, 4, sublattice_shift[s])
    for s in hyperfine) / energy_width**4
assert abs(excess_kurtosis) < 1e-4

# ---- Sizes of neglected effects for this dot ----
central_coupling = hyperfine["As"] * cell_volume * 2 / (
    well_width * np.pi * lateral_length**2)
knight_time = 2 * hbar / central_coupling
nuclear_angle = dip_time / knight_time
bond = lattice_constant * 1e-9 * np.sqrt(3) / 4
dipole_rate = (const.mu_0 / (4 * np.pi) * nuclear_magneton**2 / (const.hbar * bond**3)
               * np.sqrt(4 * nuclear_spin * (nuclear_spin + 1)))
kinetic = const.hbar**2 / (2 * mass_ratio * const.m_e) / const.e * 1e18  # eV nm^2
orbital_energy = 2 * kinetic / lateral_length**2
thermal_energy = const.k * temperature / const.e
nuclear_polarisation = central_coupling / 2 * (nuclear_spin + 1) / (3 * thermal_energy)


def effective_length(depth):
    """1 / integral phi^4 for the ground state of a well of finite depth."""
    z = np.linspace(-20, 20, 4001)
    dz = z[1] - z[0]
    potential = np.where(abs(z) < well_width / 2, 0.0, depth)
    _, vector = eigh_tridiagonal(2 * kinetic / dz**2 + potential,
                                 np.full(z.size - 1, -kinetic / dz**2),
                                 select="i", select_range=(0, 0))
    density = vector[:, 0]**2 / (np.sum(vector[:, 0]**2) * dz)
    return 1 / (np.sum(density**2) * dz)


hard_wall_length = 2 * well_width / 3
assert abs(effective_length(1e4) / hard_wall_length - 1) < 1e-2
barrier = 0.25                                   # eV, rough
barrier_T2 = T2_star * np.sqrt(effective_length(barrier) / hard_wall_length)
stray_field = 1e-3                               # T
stray_ratio = stray_field / nuclear_field
spin_orbit_length = 2000.0                       # nm, rough

print(f"Largest error of averaged curve: {curve_error:.1e}")
print(f"Dip position sigma*t (numerical): {dip.x:.4f}")
print(f"Dip value S/S0 (numerical): {dip.fun:.4f}")
print(f"Strong-field envelope at T2*: {strong_envelope:.4f} (1/e = {np.exp(-1):.4f})")
print(f"Quantum minus frozen, 5 unequal nuclei: {unequal_deviation[5]:.3f}")
print(f"Quantum minus frozen, 9 unequal nuclei: {unequal_deviation[9]:.3f}")
print(f"Quantum minus frozen, 400 equal nuclei: {box_deviation[400]:.2e}")
print(f"Quantum minus frozen, 1600 equal nuclei: {box_deviation[1600]:.2e}")
print(f"Ratio of the last two deviations: {deviation_ratio:.3f}")
print(f"Lattice constant: {lattice_constant} nm; cell volume: {cell_volume:.4f} nm^3")
print(f"A(Ga), A(As): {hyperfine['Ga']*1e6:.0f}, {hyperfine['As']*1e6:.0f} ueV")
print(f"Nuclear spin: {nuclear_spin}; |g|: {g_factor}; mass ratio: {mass_ratio}")
print(f"Lateral length l: {lateral_length:.0f} nm; well width L: {well_width:.0f} nm")
print(f"Effective number of cells N: {N:.3e}")
print(f"hbar sigma, formula: {energy_width*1e6:.4f} ueV")
print(f"hbar sigma, lattice sum: {lattice_width(lateral_length, well_width)*1e6:.4f} ueV")
print(f"sigma: {sigma:.3e} 1/s")
print(f"Nuclear field, rms per component: {nuclear_field*1e3:.2f} mT")
print(f"Crossing of 1/3, t = 1/sigma: {1e9/sigma:.2f} ns")
print(f"T2*: {T2_star*1e9:.2f} ns")
print(f"Dip time: {dip_time*1e9:.2f} ns")
print(f"Back within 0.01 of 1/3 at: {recovery_s/sigma*1e9:.2f} ns")
for t in (0, 2, 5, 10, 15, 20, 30):
    print(f"S/S0 at {t} ns: {frozen_curve(sigma*t*1e-9):.4f}")
for dot in dots:
    lattice_T2 = np.sqrt(2) * hbar / lattice_width(*dot) * 1e9
    print(f"Dot l={dot[0]:.0f}, L={dot[1]:.0f} nm: N={cell_number(*dot):.3e}, "
          f"lattice T2*={lattice_T2:.2f} ns")
print(f"Excess kurtosis of nuclear field: {excess_kurtosis:.2e}")
print(f"Central nuclear precession time (1 rad, fixed electron spin): {knight_time*1e6:.2f} us")
print(f"Central nuclear angle at dip (fixed electron spin): {nuclear_angle:.2e} rad")
print(f"Nuclear dipole time, rough: {1e6/dipole_rate:.0f} us")
print(f"Barrier height: {barrier} eV; T2* with penetration: {barrier_T2*1e9:.2f} ns")
print(f"Stray field: {stray_field*1e3:.0f} mT; b: {stray_ratio:.3f}")
print(f"Plateau in stray field along z: {plateau(stray_ratio):.4f}")
print(f"Orbital spacing: {orbital_energy*1e3:.2f} meV")
print(f"Temperature: {temperature} K; kT: {thermal_energy*1e6:.2f} ueV")
print(f"Orbital spacing / kT: {orbital_energy/thermal_energy:.0f}")
print(f"Thermal nuclear polarisation bound: {nuclear_polarisation:.1e}")
print(f"hbar sigma / orbital spacing: {energy_width/orbital_energy:.1e}")
print(f"Spin-orbit length, rough: {spin_orbit_length:.0f} nm")
print(f"(l / spin-orbit length)^2: {(lateral_length/spin_orbit_length)**2:.1e}")
print("OK")
```

Running it gives:

```
Largest error of averaged curve: 3.2e-12
Dip position sigma*t (numerical): 1.7321
Dip value S/S0 (numerical): 0.0358
Strong-field envelope at T2*: 0.3680 (1/e = 0.3679)
Quantum minus frozen, 5 unequal nuclei: 0.214
Quantum minus frozen, 9 unequal nuclei: 0.115
Quantum minus frozen, 400 equal nuclei: 2.33e-03
Quantum minus frozen, 1600 equal nuclei: 5.82e-04
Ratio of the last two deviations: 3.997
Lattice constant: 0.565 nm; cell volume: 0.0451 nm^3
A(Ga), A(As): 43, 46 ueV
Nuclear spin: 1.5; |g|: 0.44; mass ratio: 0.067
Lateral length l: 20 nm; well width L: 10 nm
Effective number of cells N: 3.716e+05
hbar sigma, formula: 0.1155 ueV
hbar sigma, lattice sum: 0.1155 ueV
sigma: 1.755e+08 1/s
Nuclear field, rms per component: 4.53 mT
Crossing of 1/3, t = 1/sigma: 5.70 ns
T2*: 8.06 ns
Dip time: 9.87 ns
Back within 0.01 of 1/3 at: 20.90 ns
S/S0 at 0 ns: 1.0000
S/S0 at 2 ns: 0.8830
S/S0 at 5 ns: 0.4378
S/S0 at 10 ns: 0.0361
S/S0 at 15 ns: 0.2096
S/S0 at 20 ns: 0.3174
S/S0 at 30 ns: 0.3333
Dot l=10, L=5 nm: N=4.645e+04, lattice T2*=2.85 ns
Dot l=20, L=10 nm: N=3.716e+05, lattice T2*=8.06 ns
Dot l=40, L=15 nm: N=2.230e+06, lattice T2*=19.74 ns
Excess kurtosis of nuclear field: -4.77e-06
Central nuclear precession time (1 rad, fixed electron spin): 3.99 us
Central nuclear angle at dip (fixed electron spin): 2.48e-03 rad
Nuclear dipole time, rough: 156 us
Barrier height: 0.25 eV; T2* with penetration: 9.32 ns
Stray field: 1 mT; b: 0.221
Plateau in stray field along z: 0.3398
Orbital spacing: 2.84 meV
Temperature: 0.1 K; kT: 8.62 ueV
Orbital spacing / kT: 330
Thermal nuclear polarisation bound: 1.6e-05
hbar sigma / orbital spacing: 4.1e-05
Spin-orbit length, rough: 2000 nm
(l / spin-orbit length)^2: 1.0e-04
OK
```
